# Why Centrosymmetric LaAlO3 Is Polar Against SrTiO3

Before a LaAlO3 film on SrTiO3 is calculated, one has to choose between a stoichiometric film with a free surface and a symmetric periodic cell without vacuum, which has two TiO2/LaO interfaces and an extra LaO layer. The first can be insulating and carry a large internal field. The second has half an extra electron per interface cell at every thickness. The choice rests on a bound charge of half an elementary charge per (001) interface cell, which is present although neither crystal is ferroelectric.

## Polarisation is a set of values

Take a cubic perovskite with lattice constant \(a\) and cell volume \(\Omega=a^3\). Heights \(z\) are in units of \(a\), and \(p=a^2P_z/e\) is the polarisation in units of \(e/a^2\). For an insulator with spin-paired electrons,

\[
p=\sum_j Z_j z_j-2\sum_n \bar z_n ,
\]

where \(Z_j\) are core charges and \(\bar z_n\) are the centres of the occupied Wannier functions. The cell is neutral, so the origin does not matter.

The choice of cell does matter. Replacing an ion by its copy one lattice vector away describes the same crystal, but changes \(p\) by a whole number. Bulk polarisation is therefore a set,

\[
\mathbf P=\mathbf P_0+\frac{e\mathbf R}{\Omega},\qquad
\mathbf R=a(n_1,n_2,n_3).
\]

Paired electrons alone would give steps of two; odd core charges, as in LaAlO3, give steps of one. I use one as the common modulus.

Inversion turns \(\mathbf P_0\) into \(-\mathbf P_0\). If the crystal has an inversion centre, \(-\mathbf P_0\) must belong to the same set:

\[
-\mathbf P_0=\mathbf P_0-\frac{e\mathbf R}{\Omega}
\quad\Rightarrow\quad
2\mathbf P_0=\frac{e\mathbf R}{\Omega}.
\]

Each component is thus \(0\) or \(\tfrac12\), modulo 1, in units of \(e/a^2\). Symmetry permits both values; the charges decide between them.

## Which crystal has which value

Put the A ion at height 0 and the B ion at \(\tfrac12\). Two oxygens lie at \(\tfrac12\) and one at 0. With formal charges,

\[
p_{\rm STO}=2(0)+4(\tfrac12)-2(\tfrac12+\tfrac12+0)=0,
\]
\[
p_{\rm LAO}=3(0)+3(\tfrac12)-2(\tfrac12+\tfrac12+0)=-\tfrac12 .
\]

Going from SrTiO3 to LaAlO3 moves one unit of core charge from the B site to the A site, through half a cell. Both crystals have 18 oxygen 2p electrons per cell, whose centres in the ionic limit lie on the oxygens. They do not cancel the shift.

Real bonds are partly covalent, and atomic charges are not whole numbers. Suppose covalency is turned on while the gap stays open and inversion is kept. Then \(p\) can change only continuously, but its allowed values are discrete, so it stays put. A tight-binding model with O 2p, Ti 3d and Al 3s orbitals shows this: scaling the LaAlO3 hopping by 0, 0.5 and 1 gives a Berry-phase polarisation of \(-0.500\) each time.

The same argument covers the oxygen rotations that make LaAlO3 rhombohedral at room temperature, since they keep inversion. The larger cell does, however, double the (001) and (110) interface cells and so refines the charge quantum there, as discussed below; the (111) interface cell is unchanged.

## Why this is not ferroelectricity

The values \(-\tfrac12\) and \(+\tfrac12\) differ by a whole quantum and label one and the same structure. There are no two states to switch between. What a switching current measures is a change of \(p\) along a path between different structures.

Moving Al off centre by \(u=\pm0.02\) cell in the model gives \(p=-0.425\) and \(-0.575\). These sum to \(-1\), as inversion requires for opposite displacements. The measurable change from the centred crystal is \(\pm0.075\), not the half quantum itself. Its size is a property of the model: the Al–O hopping is scaled with bond length as \(d^{-3}\), and a \(d^{-2}\) law gives \(\pm0.066\).

## From bulk values to interface charge

Let \(z\) point from SrTiO3 into LaAlO3, and let \(C(z)\) be the charge below height \(z\), in units of \(e\) per interface cell. By Gauss's law \(C\) is proportional to the field of these charges. Its average over one cell, \(\bar C\), removes the atomic-scale oscillation.

Build the stack from whole neutral cells. Complete cells below the averaging window contribute nothing. Inside the window, a charge \(q_j\) at fractional height \(\zeta_j\) lies below \(z\) for a fraction \(1-\zeta_j\) of the window. Hence

\[
\bar C=\sum_j q_j(1-\zeta_j)
=\sum_j q_j-\sum_j q_j\zeta_j=-p ,
\]

because \(\sum_jq_j=0\). The interface charge is the difference between the two sides:

\[
Q=\bar C_{\rm LAO}-\bar C_{\rm STO}
=p_{\rm STO}-p_{\rm LAO}\pmod 1 .
\]

Spread-out electrons obey the same rule. Consider an element of a Wannier function together with all its lattice copies. One copy lies in the window, where its weight falls linearly from 1 to 0. Raising the element by \(\delta z\) therefore lowers the summed weight by \(\delta z\). The sum is linear in height, so only the centre of the function counts. Near the interface the functions may distort, but in an insulator with the 1×1 interface period each still holds a whole number of electrons. Local rearrangement can change \(Q\) only by whole charges.

For TiO2/LaO, the cells counted above give \(Q=0-(-\tfrac12)=+\tfrac12\). For SrO/AlO2, the LaAlO3 cell starts with AlO2 and has LaO half a cell higher, so \(p_{\rm LAO}=+\tfrac12\) and \(Q=-\tfrac12\). Bulk symmetry and the ionic charges together fix the half; the termination fixes its sign.

The rule was tested on the electron density of a superlattice with 16 cells of each material. On-site levels were held fixed, without a self-consistent field, so this tests the charge theorem and not the band structure of the real interface.

- The clean TiO2/LaO interface gives \(Q=0.500\).
- Weakening the hopping of the last Ti layer by 30 % and lowering the O 2p levels in the adjoining LaO layer by 1 eV leaves \(Q=0.500\).
- With Al off centre by 0.02 cell throughout the LaAlO3, \(Q=0.425\), equal to the difference of the bulk Berry phases. Without inversion the half is no longer protected.

Layer charges are a poor substitute. In this model the SrO and LaO layers carry 0.737 and 1.187 \(e\) on a converged in-plane mesh (the 4×4 mesh of the numerical output gives 0.735 for SrO). Repeating these bulk layers up to an abrupt junction would give \((1.187-0.737)/2=0.225\,e\). The missing \(0.275\,e\) comes from layers near the junction whose charges differ from their bulk values, chiefly the first LaO layer.

## Orientation and ways round the half charge

For a plane with primitive indices \(\mathbf G=(h,k,l)\), the interface cell has area \(a^2|\mathbf G|\) and normal \(\mathbf G/|\mathbf G|\). The length \(|\mathbf G|\) cancels. All three components of \(\mathbf P_{\rm STO}-\mathbf P_{\rm LAO}\) are \(\tfrac12\), so

\[
Q=\tfrac12(h+k+l)\pmod 1 .
\]

This gives \(\tfrac12\) for (001), 0 for (110), and \(\tfrac12\) for (111). Summing explicit planes of formal ions gives the same values. An abrupt (110) interface can thus be neutral and insulating, though surface steps or facets may expose other planes.

On (001), a doubled interface cell carries \(2\times\tfrac12=1\) charge, which one localised electron can cancel. Inversion therefore does not forbid a neutral, insulating (001) interface with a larger period. Composition offers another route: if half the La in the first LaO layer is replaced by Sr, that layer loses \(\tfrac12e\) and \(Q=0\). Neither route removes the half charge of the abrupt, uncompensated stack.

## How large the effect is

Use rough typical values: in-plane \(a=0.3905\) nm, film cell height \(c=0.375\) nm, film permittivity \(\varepsilon_r=24\), and SrTiO3 gap \(E_g=3.2\) eV, with the two valence edges taken level. The bound charge density is

\[
\frac{e}{2a^2}=52.5\ \mu{\rm C/cm^2},
\]

equivalent to \(3.28\times10^{14}\) electrons per cm².

With no free charge and no field in SrTiO3 or outside the film, the displacement in the film is zero:

\[
\varepsilon_0\varepsilon_rE+P=0,\qquad
E=\frac{e}{2a^2\varepsilon_0\varepsilon_r}=24.7\ {\rm MV/cm}.
\]

The field points towards the surface, so electron energies rise in that direction. The rise per cell is

\[
\Delta=eEc=(2.47\ {\rm eV/nm})(0.375\ {\rm nm})=0.927\ {\rm eV}.
\]

The valence edge at the surface reaches the SrTiO3 conduction edge after \(N_c=E_g/\Delta=3.2/0.927=3.45\) cells, or 1.29 nm. The first whole film beyond this has four cells.

Now move \(x\) electrons per interface cell from the surface to the interface of an \(N\)-cell film. The remaining charge is \((\tfrac12-x)e\), and the field scales with it. At \(x=0\) the field energy per interface cell is

\[
\tfrac12\varepsilon_0\varepsilon_rE^2a^2Nc
=\tfrac12\left(\frac{e}{2a^2}\right)E\,a^2Nc
=\tfrac14N\Delta .
\]

It scales as \((\tfrac12-x)^2/(\tfrac12)^2\), so the total energy is

\[
U(x)=xE_g+N\Delta(\tfrac12-x)^2 .
\]

Setting the derivative to zero,

\[
E_g-2N\Delta(\tfrac12-x)=0
\quad\Rightarrow\quad
x=\tfrac12\left(1-\frac{N_c}{N}\right).
\]

The second derivative, \(2N\Delta\), is positive, so this is a minimum. For \(N<N_c\) the formula is negative and the allowed minimum is \(x=0\). Four cells give \(x=0.07\), or \(4.5\times10^{13}\) cm⁻²; ten give 0.33 and twenty 0.41. The half electron is the thick-film limit, not the density at onset.

## Real films

Experiments find conduction from roughly four cells, close to this estimate, but the agreement should not be over-read. Changing only the permittivity to 18 or 30 moves the onset to 2.6 or 4.3 cells. Changing the energy to be bridged by \(\mp0.5\) eV, through the band offset, moves it to 2.9 or 4.0. With an electronic permittivity of 4 and formal charges of \(\pm6e\) per cell, the ionic dipole \(\varepsilon_0(24-4)E\,a^2c=6e\,d\) gives a shift of cations against anions of \(d\approx0.026\) nm, 7 % of the cell height, so a constant permittivity is itself doubtful.

Real films also break the assumption of a perfect surface. Oxygen vacancies can supply the electrons; if their cost per electron is below \(E_g\), the onset falls in proportion. A net replacement of La by Sr near the interface reduces the bound charge; merely exchanging the two across the interface does not, because the total charge stays the same. The exchange does leave a dipole that moves the onset: swapping a quarter of the La and Sr in the two nearest layers lowers it by 0.04 to 0.5 cell, for a permittivity of 300 or 24 on the SrTiO3 side, and the same swap of Ti and Al raises it by 0.3 to 0.5 cell. Measured mobile densities are often well below the half-electron value, and photoemission has often found fields in the film much smaller than 25 MV/cm. The ideal transfer model is therefore a reference case, not an established account of why real films conduct.

Other omissions matter less at onset. Thermal energy at 300 K is 0.026 eV, far below \(\Delta\). A rough tunnelling estimate through four cells, \(\exp(-2\int\kappa\,dz)\) with \(\hbar^2\kappa^2/2m=w(1-w/5.6\,{\rm eV})\), where \(w\) is the electron's energy above the local valence edge, 5.6 eV is the LaAlO3 gap and \(m\) is half the free-electron mass, gives a probability of \(2\times10^{-5}\) per attempt; at an assumed \(10^{12}\) attempts per second, that is \(2\times10^7\) transfers per second, so tunnelling need not block equilibrium at four cells (a free-electron mass lowers the rate about a hundredfold). Thick films differ: near equilibrium the same estimate gives about 5 transfers per second at ten cells and \(2\times10^{-11}\) at twenty, so direct tunnelling cannot establish the equilibrium \(x\) at twenty cells. At full transfer, the lowest level of an empty triangular well in SrTiO3 lies about 0.27 eV above the band edge at the interface, for a free-electron mass and a permittivity of 300. The real Ti \(t_{2g}\) masses depend on direction: with an out-of-plane mass of 7 for the \(d_{xy}\) band the level lies at 0.14 eV. Filling adds to the cost. One parabolic level of free-electron mass would need a further 0.8 eV for half an electron per cell (0.64 eV on a square lattice), but the electrons screen the well and share several levels: a self-consistent three-band model with light and heavy masses of 1 and 7 puts the Fermi level 0.2 eV above the band edge at the first Ti layer for a permittivity of 300, and 0.4 eV for 30. The permittivity does drop well below 300 in a field of 2 MV/cm. Such costs add to \(E_g\) and lower \(x\) by an amount that falls roughly as \(1/N\) in thick films: an extra 1 eV would lower it by about 0.03 at twenty cells.

## What to do in a calculation

To study the onset, use a stoichiometric film with a free surface, and a dipole correction in the vacuum so that periodic images impose no field. Compare the thickness with \(E_g/\Delta\) using the gap and permittivity of the chosen method: at fixed permittivity and level valence edges, too small a gap lowers the onset in proportion.

To study the fully compensated limit, use a symmetric periodic cell without vacuum and with two TiO2/LaO interfaces. (A symmetric slab with stoichiometric films and free AlO2 surfaces also has two such interfaces, but behaves like the single film.) The periodic cell's extra LaO layer supplies one electron per in-plane cell, half for each interface, so it cannot show a critical thickness. A stoichiometric superlattice instead contains one interface of each sign, and the fields in its layers depend on both thicknesses.

When bulk Berry phases are used to predict the charge, build both bulk cells with the layer order of the actual interface, and choose the branch in which the Wannier centres belong to the oxygens of that cell. A Berry phase alone leaves whole quanta open, so without both steps the sign of the half is lost. The numerical output lists the inputs and the main results.

## Values computed for the example and the checks

```
MODEL (P in e/a^2, Q in e per interface cell)
O 2p to Ti 3d, Al 3s level: 3.3, 5.6 eV
hoppings pd-sigma, pd-pi, sp-sigma: 2.2, -1.1, 2.5 eV
LAO ionic P values near zero: [-1.5, -0.5, 0.5, 1.5]
STO ionic P values near zero: [-2.0, 0.0, 2.0]
Berry P of STO: 0.000000
Berry P of LAO at covalency 0, 0.5, 1: -0.500000, -0.500000, -0.500000
off-centre Al shift u: 0.020 cell
Berry P of LAO at +u, -u: -0.42504, -0.57496
measurable change P(u)-P(0): 0.07496
superlattice: 16 STO + 16 LAO cells; sampled gap 3.513 eV
covalent SrO, LaO layer charges: 0.7346, 1.1866 e
naive half difference of layer charges: 0.2260 e
Q at TiO2/LaO, clean: 0.500000 e
Q at TiO2/LaO, disturbed: 0.500000 e
Q with polar LAO, density: 0.42504 e
Q with polar LAO, Berry phases: 0.42504 e
Q modulo 1 for normal (0, 0, 1): 0.5 e
Q modulo 1 for normal (1, 1, 0): 0.0 e
Q modulo 1 for normal (1, 1, 1): 0.5 e
Q (001) with half Sr, half La in first A layer: 0.0 e
FILM (rough typical inputs)
in-plane a, out-of-plane c: 0.3905, 0.375 nm
LAO permittivity, total and electronic: 24, 4
gaps STO, LAO: 3.2, 5.6 eV
half quantum: 52.53 uC/cm2
equivalent carrier density: 3.279e+14 cm^-2
field in LAO: 24.72 MV/cm
voltage per LAO cell: 0.927 V
onset thickness: 3.45 cells = 1.29 nm
first whole film beyond onset: 4 cells
electrons moved at 3 cells: 0.0000 per cell = 0.00e+00 cm^-2
electrons moved at 4 cells: 0.0685 per cell = 4.49e+13 cm^-2
electrons moved at 6 cells: 0.2124 per cell = 1.39e+14 cm^-2
electrons moved at 10 cells: 0.3274 per cell = 2.15e+14 cm^-2
electrons moved at 20 cells: 0.4137 per cell = 2.71e+14 cm^-2
NEGLECTED EFFECTS
onset for permittivity 18, 30: 2.59, 4.31 cells
onset for band offset -0.5, +0.5 eV: 2.91, 3.99 cells
cation-anion shift in field: 0.0260 nm = 6.9 % of c
tunnelling at 4 cells, mass 0.5 m_e: 2.2e-05
STO field at full transfer, permittivity 300: 1.98 MV/cm
STO confinement energy there, mass 1 m_e: 0.267 eV
thermal energy at 300 K: 0.0259 eV
```
